# Choosing Bilayer Supercells: Principal Strains, Integer Search and Common Basis Reduction

A search for a periodic cell of two stacked crystals needs a largest cell size and a strain tolerance, and it may reduce the cell to short vectors. This guide explains what these settings control.

Let the columns of $A$ and $B$ be the primitive vectors of substrate and film. A supercell is a pair of integer matrices $(M,N)$, and

$$F=AM(BN)^{-1} \tag{1}$$

is the deformation that makes the film fit. Its singular values $s_1\ge s_2$ give the principal strains $e_i=s_i-1$ by which candidates are ranked. Basis reduction leaves the match unchanged if **the same** unimodular matrix $P$ (integer, determinant 1) acts on both layers:

$$(M,N)\to(MP,NP),\qquad F\to F. \tag{2}$$

If the layers are reduced separately, by $P$ and $Q\neq P$, each superlattice survives but $F$ changes, and a good match can be reported as a bad one.

## What the strain tolerance measures

The layers are flat, the substrate is rigid and the film strain is uniform. Both bases are right-handed, and $n_A=\det M$ and $n_B=\det N$ are positive: they count primitive cells, and the film is not turned face down. Equation (1) follows from requiring that the deformed film supercell coincide with the substrate supercell, $F\,BN=AM$. The lateral offset of the layers is a separate choice.

To extract the strains, set

$$p=F_{11}+F_{22},\quad q=F_{21}-F_{12},\quad u=F_{11}-F_{22},\quad v=F_{12}+F_{21}.$$

Adding the entries confirms that

$$F=\tfrac12\begin{pmatrix}p&-q\\q&p\end{pmatrix}+\tfrac12\begin{pmatrix}u&v\\v&-u\end{pmatrix}=\alpha R(\theta)+\beta S(\psi).$$

Here $R(\theta)$ is a rotation, $S(\psi)$ is the reflection that sends direction $\varphi$ to $\psi-\varphi$, $\alpha=\frac12\sqrt{p^2+q^2}$ and $\beta=\frac12\sqrt{u^2+v^2}$. Taking out the rotation gives

$$F=R(\theta)U,\qquad U=\alpha I+\beta S(\psi-\theta).$$

A reflection is symmetric with eigenvalues $\pm1$, so $U$ is symmetric with eigenvalues $\alpha\pm\beta$. Since $\det F=\alpha^2-\beta^2>0$, both are positive. Therefore

$$s_1=\alpha+\beta,\quad s_2=\alpha-\beta,\quad \cos\theta=\frac{p}{2\alpha},\quad \sin\theta=\frac{q}{2\alpha}. \tag{3}$$

The angle $\theta$ is the twist, measured from the orientation in which $A$ and $B$ were written down.

Taking the determinant of (1) gives a quick filter:

$$s_1s_2=\frac{n_A\det A}{n_B\det B}. \tag{4}$$

Let $g=\sqrt{s_1s_2}$, which lies between $s_2$ and $s_1$. If $g\ge1$, then $e_1\ge g-1$; if $g<1$, then $|e_2|\ge1-g$. In both cases $\max|e_i|\ge|g-1|$, so the two cell counts alone can rule out a candidate. They cannot accept one, because a pure shear leaves the area unchanged.

## Why a common reduction is harmless

Substitution in (1) gives

$$AMP(BNP)^{-1}=AMP\,P^{-1}(BN)^{-1}=F.$$

Strains and twist are thus unchanged. Since $P^{-1}$ is also an integer matrix, $P\mathbb Z^2=\mathbb Z^2$, so both superlattices are the same sets of points as before. The determinants, and hence the atom counts, are unchanged because $\det P=1$.

The atomic registries survive too. A film site $n$ sits at $FBn+t$, where $t$ is the offset, and its registry is this position modulo the substrate lattice. Replacing $n$ by $n+Nk$ adds $FBNk=AMk$, a substrate lattice vector. The registry therefore depends on $n$ modulo $N\mathbb Z^2$, and this lattice does not change under $P$.

For separate reductions,

$$F'=AMPQ^{-1}N^{-1}B^{-1}.$$

All the other factors are invertible, so $F'=F$ holds if and only if $PQ^{-1}=I$.

Brillouin-zone sampling needs one precaution. With cell $T=AM$ and reciprocal basis $G=2\pi T^{-\mathsf T}$, the change $T\to TP$ gives $G\to GP^{-\mathsf T}$. A mesh centred on $\Gamma$ with $m$ divisions along both in-plane vectors is the point set $G\mathbb Z^2/m$, which is unchanged. Unequal divisions, or a shifted mesh, generally give different points after reduction, and an energy that is not converged may then move although the structure has not.

## What reduction achieves

Gauss reduction of a cell $(t_1,t_2)$ repeats two moves. If $t_2$ is shorter than $t_1$, replace the pair by $(t_2,-t_1)$. Then subtract from $t_2$ the integer multiple of $t_1$ nearest to $t_1\cdot t_2/|t_1|^2$. Each move that is needed shortens $t_1$ or $t_2$ while keeping the lattice, and a lattice has finitely many vectors below a given length, so the process ends with

$$|t_1|\le|t_2|,\qquad |t_1\cdot t_2|\le\tfrac12|t_1|^2. \tag{5}$$

For integers $x,y$ that are not both zero,

$$|xt_1+yt_2|^2\ge x^2|t_1|^2-|xy||t_1|^2+y^2|t_2|^2\ge(x^2-|xy|+y^2)|t_1|^2\ge|t_1|^2.$$

The last step holds because the bracket is a positive integer. So $t_1$ is a shortest lattice vector. The cell area $\Omega$ obeys

$$\Omega^2=|t_1|^2|t_2|^2-(t_1\cdot t_2)^2\ge|t_1|^2|t_2|^2-\tfrac14|t_1|^4\ge\tfrac34|t_1|^2|t_2|^2,$$

hence

$$|t_1||t_2|\le\frac{2}{\sqrt3}\,\Omega. \tag{6}$$

The film cell need not be reduced again. Its undeformed vectors $F^{-1}t_i$ are no longer than $|t_i|/s_2$, and its area is $\Omega_B=\Omega/(s_1s_2)$. Their product of lengths is therefore at most

$$\frac{2}{\sqrt3}\frac{\Omega}{s_2^2}=\frac{2}{\sqrt3}\,\frac{s_1}{s_2}\,\Omega_B .$$

At strains of a few per cent the film cell is nearly as compact as the substrate cell.

## A search that misses nothing within its limits

The limits are $n_A\le n_{\max}$ and $|e_i|\le\varepsilon<1$.

**List the substrate superlattices.** Euclid's algorithm on the top row of $M$, carried out by column operations, brings $M$ to

$$H=\begin{pmatrix}p&0\\q&r\end{pmatrix},\qquad pr=n_A,\quad 0\le q<r,$$

where $p,q,r$ are now integers. The form is unique: $p$ is the smallest positive first component in the lattice, $r$ is the smallest positive second component among vectors whose first component is zero, and $q$ is fixed modulo $r$. Reduce $AH$ once and call the resulting integer matrix $M$.

**Find the film columns.** A match requires $Am_i=FBn_i$, where $m_i,n_i$ are the columns of $M,N$. Since $F$ stretches every vector by a factor between $s_2$ and $s_1$,

$$1-\varepsilon\le\frac{|Am_i|}{|Bn_i|}\le1+\varepsilon. \tag{7}$$

Each window contains finitely many lattice points. Form all pairs with $\det N>0$, compute (3), and keep those within tolerance. The windows are necessary but not sufficient, because they do not control the angle between the columns.

**Completeness.** Any match $(M',N')$ within the limits has a substrate superlattice on the list, so $M'P=M$ for some unimodular $P$. This $P$ is unique because $M'$ is invertible. The partner $N=N'P$ has the same $F$, satisfies (7), and is found once.

**Remove repeated cells.** If $M=M_0K$ and $N=N_0K$ with $|\det K|>1$, the cell merely repeats a smaller one. Stack $M$ above $N$ in a $4\times2$ matrix $S$. A common factor $K$ multiplies all six $2\times2$ minors of $S$ by $\det K$, so minors with greatest common divisor 1 exclude it. Conversely, suppose a prime $\ell$ divides all minors. Then the columns of $S$ are dependent modulo $\ell$: there is an integer vector $c$, which can be scaled to have one component equal to 1, with $Sc$ divisible by $\ell$. Complete $c$ to a unimodular matrix $C$ with $c$ as first column. The first column of $SC$ is divisible by $\ell$, so $S=S_0\,\mathrm{diag}(\ell,1)\,C^{-1}$ has a common factor. The cell is primitive precisely when the divisor is 1.

**Merge symmetry copies.** Lattice symmetries give $F\to S_AFS_B^{-1}$. Orthogonal factors do not change singular values, and taking both proper or both improper keeps $\det F>0$. For two hexagonal lattices the twist changes sign or shifts by multiples of $60^\circ$, so it can be folded into $0$ to $30^\circ$. The atoms can have lower symmetry than the lattice: if both layers are only threefold, twists that differ by $60^\circ$ can be different structures and should be kept apart. Graphene is sixfold, so in the case below the merged copies are, apart from the lateral offset, either the same structure or mirror images. Mirror images have equal energies but opposite handedness, so keep them apart if a chiral property such as circular dichroism is wanted.

As a test, matches of MoS2 on graphene with up to 9 graphene cells and 10 % strain were also enumerated without reduction or length windows. Both methods gave the same 12 matches, which are all symmetry copies of a single 7/4 cell. For a rectangular film of 0.33 by 0.44 nm both gave the same 6 matches.

## Worked case: MoS2 on graphene

Take rough lattice constants of 0.246 nm for graphene and 0.316 nm for MoS2, at most 40 graphene cells, and 3 % strain. In each layer the primitive vectors are $60^\circ$ apart, and at zero twist the first vectors of the two layers are parallel. The search lists 1342 substrate superlattices and finds 414 primitive matches, of which 19 are distinct by symmetry. These cells are each better than every smaller one:

| $n_A$ | $n_B$ | atoms | twist (deg) | $e_1=e_2$ (%) |
|---|---|---|---|---|
| 7 | 4 | 26 | 19.1 | 2.98 |
| 12 | 7 | 45 | 10.9 | 1.93 |
| 21 | 13 | 81 | 24.8 | −1.06 |
| 31 | 19 | 119 | 27.6 | −0.56 |

The two strains are equal because in these matches each supercell has two edges of equal length, and the angle between them is the same in both layers. $F$ is then a rotation times a uniform scale, and (4) gives

$$s=\frac ab\sqrt{\frac{n_A}{n_B}}=\frac{0.246}{0.316}\sqrt{\frac{31}{19}}=0.9944,$$

where $a$ and $b$ are the graphene and MoS2 lattice constants. A second 31/19 match has the same strain but a twist of $14.5^\circ$: mirroring the film superlattice alone keeps its size and changes its direction. Strain ranking cannot choose between the two. The 21/13 cell likewise has a partner of equal strain, with a twist of $3.0^\circ$.

The first match has

$$M=\begin{pmatrix}1&-6\\5&1\end{pmatrix},\qquad N=\begin{pmatrix}3&-5\\2&3\end{pmatrix}.$$

The determinants are $1+30=31$ and $9+10=19$. Multiplying both matrices by $\begin{pmatrix}3&2\\4&3\end{pmatrix}$ lengthens the substrate cell edges from 1.37 nm each to 4.94 and 3.62 nm. Common reduction then returns

$$M=\begin{pmatrix}5&6\\-6&-1\end{pmatrix},\qquad N=\begin{pmatrix}2&5\\-5&-3\end{pmatrix}.$$

These are not the original matrices, since a hexagonal lattice has several reduced bases, but the entries of $F$ agree to about $10^{-16}$.

Separate reduction, started from the Hermite form of each layer, pushes 66 of the 414 matches beyond the 3 % limit. The count depends on the starting bases and on how ties are broken, rounding errors included: a cell that meets (5) with an equality has several reduced bases, while any other cell has only one, up to a common sign. Here the count can be anything from 0, with the most favourable choices, to 162; the 252 matches without an equality in either layer all stay within the limit. One 31/19 match is reported with 72.2 % strain instead of 0.56 %. The number can be traced. Condition (5) admits hexagonal cells with angles of both $60^\circ$ and $120^\circ$. Pairing one kind with the other inserts the shear

$$\begin{pmatrix}1&-2/\sqrt3\\0&1\end{pmatrix},$$

for which $s_1+s_2=\sqrt{4+4/3}=4/\sqrt3$ and $s_1-s_2=2/\sqrt3$, so $s_1=\sqrt3$. Multiplied by the true scale this is $\sqrt3\times0.9944=1.722$.

A different limit is a twisted bilayer of identical hexagonal lattices. With primitive vectors $a_1,a_2$ at $60^\circ$, the vectors $ia_1+ja_2$ and $ja_1+ia_2$, with integers $i,j$, have equal length, so they generate equal hexagonal supercells with zero strain. Their scalar product gives

$$\cos\theta=\frac{i^2+4ij+j^2}{2(i^2+ij+j^2)}.$$

This supercell holds $i^2+ij+j^2$ primitive cells per layer, but it need not be the smallest one: it repeats a smaller cell if $i$ and $j$ share a factor or if 3 divides $i-j$. For $(i,j)=(4,1)$ it has 21 cells where 7 suffice, so the test on the minors should be applied. Here strain cannot rank the candidates; twist and primitive cell size must.

## Choosing the tolerance

**Convert strain to energy.** For a film with isotropic linear elasticity, as threefold or sixfold symmetry ensures in the plane, the principal stresses are $\sigma_1=Y(e_1+\nu e_2)/(1-\nu^2)$ and the same with indices exchanged. Here $Y$ is the two-dimensional Young modulus and $\nu$ is Poisson's ratio. Hence

$$w=\tfrac12(\sigma_1e_1+\sigma_2e_2)=\frac{Y}{2(1-\nu^2)}\left(e_1^2+e_2^2+2\nu e_1e_2\right), \tag{8}$$

which becomes $Ye^2/(1-\nu)$ for equal strains. With rough values $Y=120$ N/m and $\nu=0.25$, the 31/19 cell stores 2.7 meV per MoS2 unit. The aligned cell of 5x5 graphene on 4x4 MoS2, with strain −2.69 %, stores 62 meV and ranks 16th.

**Do not rank beyond the accuracy of the lattice constants.** An error of 0.001 nm in the MoS2 constant shifts the strain by 0.32 %. The 31/19 cell ($s=0.9944$) and the 27/16 cell ($s=1.0113$, twist $30^\circ$) exchange places when the film constant grows by a factor $x$ with $1-0.9944/x=1.0113/x-1$, or $x=1.0028$. That is less than this error. Use lattice constants from the same level of theory as the calculation that follows.

**State the temperature.** With a rough film expansion of $7\times10^{-6}$ per K and the substrate held fixed, heating from 300 to 1000 K enlarges the film by 0.49 %. The 27/16 cell then leads with 0.6 %, and the 31/19 cell comes second with 1.0 %. Only the difference between the two expansions counts: if the substrate lattice grows by 0.3 % over the same range, the 31/19 cell stays first, with 0.75 % against 0.94 %.

**Decide which layer carries the strain.** For equal biaxial strain each layer has stiffness $K=Y/[2(1-\nu)]$. If both may relax, minimising $K_f(L-L_f)^2+K_s(L-L_s)^2$ over the common cell edge $L$ gives

$$L=\frac{K_fL_f+K_sL_s}{K_f+K_s},\qquad \frac{L-L_f}{L_s-L_f}=\frac{K_s}{K_f+K_s},$$

where $f$ and $s$ denote film and substrate. With graphene at $Y=340$ N/m and $\nu=0.17$, MoS2 keeps 72 % of the misfit. In the 5x5 on 4x4 cell the strains become −1.93 % in MoS2 and +0.78 % in graphene. If the electronic structure of one layer is the target, leave that layer unstrained and check how the other responds.

**Weigh strain against size.** If the cost grows as the cube of the atom number, as for dense diagonalization with a fixed basis per atom, going from 45 to 119 atoms costs a factor of about 18 and lowers the strain from 1.93 % to 0.56 % in magnitude. Whether that is worthwhile depends on the strain response of the wanted property.

## What the cell says about a grown layer

The lattice constants, elastic constants and growth temperature used here are rough but typical for MoS2 grown on graphene by chemical vapour deposition. One assumption that a real bilayer need not obey is forced commensurability. A weakly bound film can stay close to its own lattice constant and form an incommensurate moiré pattern; the 2.69 % strain of the aligned model cell would then fall to nearly zero.

An energy balance sets the scale. Suppose locking into registry gains at most 5 meV per MoS2 unit, a chosen rough value. With graphene held rigid, (8) shows that this can pay for at most 0.76 % equal biaxial strain. The aligned cell would need 62 meV, or about 45 meV if graphene also relaxes, so it would not lock uniformly. The 31/19 cell lies below that limit, but this does not show that it locks. Its 19 film sites have 19 different registries, evenly spread over the substrate cell. For rigid layers, averaging over them cancels every Fourier component of the registry energy except those that are periodic on the finer lattice they form. In this hexagonal case the shortest surviving wavevector is $\sqrt{19}$ times the original one, so for a smooth interaction the gain should be far below 5 meV. The same cancellation acts in the aligned cell, with 16 registries and a factor of 4. The argument holds for rigid layers and does not cover local relaxation.

The ranking therefore selects convenient model cells. It does not predict the twist chosen by growth, which depends on edges, steps, nucleation and interface energy. If the orientation is known, impose it as a filter before ranking by strain.

## Table of computed values

```
graphene, MoS2 lattice constants: 0.246, 0.316 nm
primitive areas: 0.05241, 0.08648 nm^2
limits: 40 graphene cells, strain 3.0 %
MoS2 2D modulus 120.0 N/m, Poisson ratio 0.25
graphene 2D modulus 340.0 N/m, Poisson ratio 0.17
brute-force test (9 cells, 10 %): 12 hexagonal, 6 rectangular matches, all found
substrate superlattices listed: 1342
primitive matches: 414; distinct by symmetry: 19
Lowest strain first: nA nB atoms area/nm^2 twist/deg e1/% e2/% energy/(meV per MoS2)
 31  19  119  1.625  27.64  -0.562  -0.562   2.728
 31  19  119  1.625  14.46  -0.562  -0.562   2.728
 21  13   81  1.101  24.79  -1.057  -1.057   9.645
 21  13   81  1.101   3.00  -1.057  -1.057   9.645
 27  16  102  1.415  30.00   1.128   1.128  10.982
 12   7   45  0.629  10.89   1.927   1.927  32.071
Cells better than every smaller cell: same columns
  7   4   26  0.367  19.11   2.983   2.983  76.864
 12   7   45  0.629  10.89   1.927   1.927  32.071
 21  13   81  1.101  24.79  -1.057  -1.057   9.645
 31  19  119  1.625  27.64  -0.562  -0.562   2.728
winner M rows [[1, -6], [5, 1]], N rows [[3, -5], [2, 3]]
winner F rows [[0.880913, -0.461284], [0.461284, 0.880913]]
winner stretches 0.994379, 0.994379; rotation 27.638 deg
winner substrate cell edges [1.3697 1.3697] nm
common skew W rows [[3, 2], [4, 3]]
skewed M rows [[-21, -16], [19, 13]], N rows [[-11, -9], [18, 13]]
skewed substrate cell edges [4.9384 3.6238] nm
reducing P rows [[-1, 2], [1, -3]]
reduced M rows [[5, 6], [-6, -1]], N rows [[2, 5], [-5, -3]]
largest change in F after skew and reduction: 1.1e-16
separate reduction loses 66 of 414 matches
example nA=31, nB=19: true worst strain 0.562 %, false 72.2 %
5x5 on 4x4: rank 16, strain -2.690 %, energy 62.49 meV per MoS2
5x5 on 4x4 registry mean, compact and skewed: 0.01580584, 0.01580584
best with twist below 1 deg:  25  16   98  1.310   0.00  -2.690  -2.690  62.485
growth 1000.0 K, room 300.0 K, MoS2 expansion 7e-06 /K
film expansion to growth, substrate fixed: 0.490 %
room winner at growth: rank 2, worst strain 1.047 %
growth winner:  27  16  102  1.415  30.00   0.635   0.635   3.477
lattice uncertainty 0.001 nm shifts strain by 0.316 %
compliant graphene: film keeps 71.9 % of 5x5/4x4 misfit
shared 5x5/4x4 cell edge 1.2395 nm; strains film -1.934 %, graphene 0.776 %
Green minus stretch strain, 5x5/4x4: 0.0362 %
registry energy 5.0 meV per MoS2 holds at most 0.761 % equal biaxial strain
```
